**Inverse-square-root peak in a phonon free-path spectrum**

The program studies the conductivity per unit free path, $K$, just below a smooth interior maximum $\Lambda_m$ of the free path $\Lambda(\omega)$. The result is $K\simeq C/\sqrt{\Lambda_m-\Lambda}$ with $C=\kappa_m\sqrt{2/|\Lambda''|}$, where $\kappa_m$ is the spectral conductivity and $\Lambda''$ the curvature at the maximum. For an isotropic sheet with rough parameters in the regime of monolayer MoS$_2$, it asserts that the closed forms for the maximum and its curvature agree with numerical maximization and finite differences. It also asserts that the law agrees with differentiated accumulation integrals and a direct mode sum, and that the relative correction is linear in the distance from the maximum. Further assertions cover the exponents of other maxima, the finite acoustic end step, and the step and logarithm that replace the divergence when the free path depends on direction. The output gives an optical maximum of 1.84 nm at 9.13 THz, and the law exceeds the computed optical spectrum by about 1 % at a distance of 1 % below it. The peak stands about a hundred times above the acoustic background when averaged over the top 1 %, yet the optical branches carry only 0.7 % of the heat in the four-branch model at the chosen sample length of 1000 nm. A directional variation of 5 % lowers the peak about threefold at the same resolution.

## Program and output

```python
"""
Result under test: if the phonon free path Lambda(omega) has a smooth interior
maximum Lambda_m with curvature Lambda'' < 0 and spectral conductivity
kappa_m > 0 there, the conductivity per unit free path just below Lambda_m is
    K = C / sqrt(Lambda_m - Lambda),   C = kappa_m * sqrt(2 / |Lambda''|).
Model: isotropic sheet of thickness h, zone radius q_D, scattering rate
A*omega^2 + v/L (v group velocity, L sample length), temperature T.
Optical band: omega = centre - half*cos(pi q/q_D).
Acoustic band: omega = (2 v_s q_D/pi) * sin(pi q/(2 q_D)).
All material parameters are rough values in the regime of monolayer MoS2.
SI units inside the program.
"""
import numpy as np
from scipy.constants import hbar, k as k_B
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

pi = np.pi
nm = 1e-9
THz = 2 * pi * 1e12            # angular frequency of 1 THz
lattice = 0.316 * nm
h = 0.615 * nm
L = 1000 * nm
T = 300.0
A = 2.0e-16
speeds = {"longitudinal": 6500.0, "transverse": 4000.0}
f_low, f_high = 8.5, 10.0
n_optical = 2
q_D = np.sqrt(4 * pi / (lattice**2 * np.sqrt(3) / 2))
centre = 0.5 * (f_low + f_high) * THz
half = 0.5 * (f_high - f_low) * THz


def heat_capacity(omega, temp=T):
    x = hbar * omega / (2 * k_B * temp)
    return k_B * (x / np.sinh(x))**2


def integrate(function, a, b):
    return quad(function, a, b, epsabs=0, epsrel=1e-11, limit=300)[0]


# ---------- optical branches as functions of frequency ----------
def optical_speed(omega):
    u = np.clip((centre - omega) / half, -1, 1)
    return half * pi / q_D * np.sqrt(1 - u**2)


def optical_path(omega, rate=A):
    v = optical_speed(omega)
    return v / (rate * omega**2 + v / L)


def optical_kappa(omega):
    q = q_D / pi * np.arccos(np.clip((centre - omega) / half, -1, 1))
    return (n_optical * heat_capacity(omega) * q * optical_path(omega)
            / (4 * pi * h))


# Closed forms for the maximum and its curvature
u_m = (-centre + np.sqrt(centre**2 + 8 * half**2)) / (2 * half)
omega_m = centre - half * u_m
path_m = optical_path(omega_m)
bulk_path_m = optical_speed(omega_m) / (A * omega_m**2)
curvature = path_m**2 / bulk_path_m * (
    2 / omega_m**2 - (1 + u_m**2) / (half**2 * (1 - u_m**2)**2))
kappa_m = optical_kappa(omega_m)
C = kappa_m * np.sqrt(2 / abs(curvature))

found = minimize_scalar(lambda w: -optical_path(w) / nm, method="bounded",
                        bounds=(centre - half, centre + half))
assert abs(found.x - omega_m) < 1e-4 * half
step = 1e-3 * half
second_difference = (optical_path(omega_m + step) - 2 * path_m
                     + optical_path(omega_m - step)) / step**2
assert curvature < 0 and abs(second_difference / curvature - 1) < 1e-4


# ---------- spectrum from the accumulated heat, no Jacobian used ----------
def top_heat(delta):
    """Conductivity of optical modes with path above path_m - delta."""
    def gap(w):
        return (optical_path(w) - path_m + delta) / path_m
    left = brentq(gap, centre - half, omega_m)
    right = brentq(gap, omega_m, centre + half)
    return integrate(optical_kappa, left, right)


def spectrum(delta):
    d = 1e-3 * delta
    return (top_heat(delta + d) - top_heat(delta - d)) / (2 * d)


fractions = (0.1, 0.01, 0.001)
exact = [spectrum(f * path_m) for f in fractions]
law = [C / np.sqrt(f * path_m) for f in fractions]
assert abs(exact[2] / law[2] - 1) < 5e-3
# The relative correction must be linear in the distance from the maximum.
err_far = spectrum(0.01 * path_m) * np.sqrt(0.01 * path_m) / C - 1
err_near = spectrum(0.0025 * path_m) * np.sqrt(0.0025 * path_m) / C - 1
assert abs(err_far / err_near - 4) < 0.3


# ---------- direct sum over modes in the plane ----------
def mode_sum(n_q, n_angle, warp):
    """Free path and conductivity along x of every cell of a polar grid."""
    q = (np.arange(n_q) + 0.5) * q_D / n_q
    angle = (np.arange(n_angle) + 0.5) * (pi / 2) / n_angle
    omega = centre - half * np.cos(pi * q / q_D)
    v = half * pi / q_D * np.sin(pi * q / q_D)
    path = np.outer(v / (A * omega**2 + v / L), 1 + warp * np.cos(6 * angle))
    cell = 4 * (q_D / n_q) * (pi / 2 / n_angle) / (4 * pi**2)
    weight = n_optical * heat_capacity(omega) * v * q * cell / h
    return path, path * np.outer(weight, np.cos(angle)**2)


path, heat = mode_sum(400000, 8, 0.0)
k_optical = heat.sum()
k_from_frequency = quad(optical_kappa, centre - half, centre + half,
                        epsabs=0, epsrel=1e-8, limit=300)[0]
assert abs(k_from_frequency / k_optical - 1) < 1e-4
thin = 0.002 * path_m
thin_heat = heat[path > path_m - thin].sum()
assert abs(thin_heat / (2 * C * np.sqrt(thin)) - 1) < 3e-3
assert path.max() <= path_m * (1 + 1e-12)

# ---------- directional warping leaves a step and a logarithm ----------
warp = 0.05
path, heat = mode_sum(4000, 1500, warp)


def window_mean(low, high):
    return heat[(path > low) & (path <= high)].sum() / (high - low)


top_edge, low_edge = path_m * (1 + warp), path_m * (1 - warp)
top_step = C * np.sqrt(1 + warp) / np.sqrt(2 * warp * path_m)
top_step_sum = window_mean(top_edge - thin, top_edge)
assert abs(top_step_sum / top_step - 1) < 0.03
wide_mean = window_mean(low_edge - 4 * thin, low_edge + 4 * thin)
narrow_mean = window_mean(low_edge - thin, low_edge + thin)
log_coefficient = C * np.sqrt(1 - warp) / (pi * np.sqrt(2 * warp * path_m))
# Tolerance: a small difference of two grid sums is compared.
assert abs((narrow_mean - wide_mean) / (log_coefficient * np.log(4)) - 1) < 0.08
warped_peak = window_mean(low_edge - 0.005 * path_m, low_edge + 0.005 * path_m)
del path, heat


# ---------- acoustic branches ----------
def acoustic_path(q, v_s):
    omega = 2 * v_s * q_D / pi * np.sin(pi * q / (2 * q_D))
    v = v_s * np.cos(pi * q / (2 * q_D))
    return v / (A * omega**2 + v / L)


def acoustic_kappa_q(q, v_s):
    omega = 2 * v_s * q_D / pi * np.sin(pi * q / (2 * q_D))
    v = v_s * np.cos(pi * q / (2 * q_D))
    return heat_capacity(omega) * q * v * acoustic_path(q, v_s) / (4 * pi * h)


def acoustic_q(target, v_s):
    return q_D * brentq(lambda x: acoustic_path(x * q_D, v_s) / target - 1,
                        1e-9, 1.0, xtol=1e-14)


k_acoustic = {name: integrate(lambda q: acoustic_kappa_q(q, v_s), 0, q_D)
              for name, v_s in speeds.items()}
background = 0.0
end_step = k_B / (8 * pi * h * A * L)
for v_s in speeds.values():
    d = 1e-3 * path_m
    background += integrate(lambda q: acoustic_kappa_q(q, v_s),
                            acoustic_q(path_m + d, v_s),
                            acoustic_q(path_m - d, v_s)) / (2 * d)
    end_mean = integrate(lambda q: acoustic_kappa_q(q, v_s), 0,
                         acoustic_q(L * (1 - 1e-3), v_s)) / (1e-3 * L)
    assert abs(end_mean / end_step - 1) < 5e-3

# ---------- exponents for other kinds of maximum ----------
x = (np.arange(2000000) + 0.5) / 2000000 - 0.5
cases = [("quadratic top, finite weight", np.cos(x) + 0.1 * x**3,
          np.exp(x), 0, 2),
         ("quartic top, finite weight", np.exp(-x**4), 1 + x, 0, 4),
         ("quadratic top, weight zero as x^2", np.cos(x), np.sin(x)**2, 2, 2)]
exponents = []
for name, toy_path, toy_weight, m, n in cases:
    masses = [toy_weight[toy_path > 1 - d].sum() for d in (1e-3, 1e-4)]
    measured = np.log10(masses[0] / masses[1]) - 1
    assert abs(measured - ((m + 1) / n - 1)) < 0.01
    exponents.append((name, measured))

# ---------- sizes of neglected effects ----------
rate_m = A * omega_m**2
q_m = q_D / pi * np.arccos(u_m)
blur = 0.5 * abs(curvature) * (rate_m / 2)**2
T_hot = 360.0
hot_path = optical_path(omega_m, A * T_hot / T)
omega_flex = 5.0 * THz


def flexural(q):
    omega = omega_flex * (q / q_D)**2
    v = 2 * omega_flex * q / q_D**2
    free_path = v / (A * omega**2 + v / L)
    return free_path, heat_capacity(omega) * q * v * free_path / (4 * pi * h)


k_flex = integrate(lambda q: flexural(q)[1], 0, q_D)
shortest_flex = flexural(np.linspace(1e-3, 1, 2000) * q_D)[0].min()
band = np.linspace(centre - half, centre + half, 200001)
other_maxima = []
for power in (0, 4):
    trial = optical_speed(band) / (A * centre**2 * (band / centre)**power)
    place = int(np.argmax(trial))
    assert 0 < place < len(band) - 1 and trial[0] < 1e-3 * trial[place]
    assert trial[-1] < 1e-3 * trial[place]
    other_maxima.append((power, band[place] / THz, trial[place] / nm))

# ---------- printed numbers ----------
k_total = sum(k_acoustic.values()) + k_optical
print(f"lattice constant {lattice/nm:.3f} nm, thickness {h/nm:.3f} nm")
print(f"sample length {L/nm:.0f} nm, temperature {T:.0f} K")
print(f"rate coefficient A {A:.2e} s, zone radius {q_D*nm:.3f} 1/nm")
for name, v_s in speeds.items():
    print(f"{name} sound speed {v_s/1000:.2f} km/s, "
          f"band top {2*v_s*q_D/pi/THz:.2f} THz")
    print(f"  its conductivity {k_acoustic[name]:.2f} W/(m K)")
print(f"optical band {f_low:.2f} to {f_high:.2f} THz, {n_optical} branches")
print(f"optical conductivity {k_optical:.4f} W/(m K)")
print(f"total conductivity {k_total:.2f} W/(m K)")
print(f"optical share of total {100*k_optical/k_total:.3f} %")
print(f"u at maximum {u_m:.5f}, frequency {omega_m/THz:.4f} THz")
print(f"wave number at maximum {q_m*nm:.3f} 1/nm")
print(f"group speed at maximum {optical_speed(omega_m)/1000:.4f} km/s")
print(f"lifetime at maximum {1e12/rate_m:.3f} ps")
print(f"largest optical free path {path_m/nm:.4f} nm")
print(f"curvature per frequency squared {curvature*THz**2/nm:.4f} nm/THz^2")
print(f"kappa_m per frequency {kappa_m*THz:.5f} W/(m K THz)")
print(f"C {C*np.sqrt(nm):.5f} W/(m K nm^0.5)")
for f, e, a in zip(fractions, exact, law):
    print(f"K at {100*f:.1f} % below: {e*nm:.4f}, law {a*nm:.4f} W/(m K nm)")
print(f"relative correction at 1 % {err_far:.6f}, at 0.25 % {err_near:.6f}")
for f in (0.01, 0.1):
    part = top_heat(f * path_m)
    print(f"heat in top {100*f:.0f} % of path {part:.5f} W/(m K), "
          f"{100*part/k_optical:.2f} % of optical")
iso_peak = top_heat(0.01 * path_m) / (0.01 * path_m)
print(f"mean K in top 1 % {iso_peak*nm:.4f} W/(m K nm)")
print(f"acoustic background there {background*nm:.5f} W/(m K nm)")
print(f"acoustic end step per branch {end_step*nm:.6f} W/(m K nm)")
for name, value in exponents:
    print(f"exponent, {name}: {value:.4f}")
print(f"warping {100*warp:.0f} %: edges {low_edge/nm:.4f}, {top_edge/nm:.4f} nm")
print(f"  top step: sum {top_step_sum*nm:.4f}, "
      f"formula {top_step*nm:.4f} W/(m K nm)")
print(f"  log coefficient {log_coefficient*nm:.4f} W/(m K nm)")
print(f"  log rise: sum {(narrow_mean-wide_mean)*nm:.4f}, "
      f"formula {log_coefficient*np.log(4)*nm:.4f} W/(m K nm)")
print(f"  mean K in 1 % window at low edge {warped_peak*nm:.4f} W/(m K nm)")
print(f"omega*lifetime {omega_m/rate_m:.1f}, q*path {q_m*path_m:.2f}")
print(f"path drop at half linewidth {100*blur/path_m:.3f} % of maximum")
print(f"largest path at {T_hot:.0f} K, rate linear in T: {hot_path/nm:.4f} nm")
print(f"flexural band top {omega_flex/THz:.1f} THz, heat {k_flex:.2f} W/(m K)")
print(f"  shortest flexural free path {shortest_flex/nm:.2f} nm")
for power, f, length in other_maxima:
    print(f"rate power {power}: maximum at {f:.4f} THz, {length:.4f} nm")
print("finished without a failed check")
```

Printed output:

```
lattice constant 0.316 nm, thickness 0.615 nm
sample length 1000 nm, temperature 300 K
rate coefficient A 2.00e-16 s, zone radius 12.055 1/nm
longitudinal sound speed 6.50 km/s, band top 7.94 THz
  its conductivity 17.14 W/(m K)
transverse sound speed 4.00 km/s, band top 4.89 THz
  its conductivity 15.33 W/(m K)
optical band 8.50 to 10.00 THz, 2 branches
optical conductivity 0.2349 W/(m K)
total conductivity 32.71 W/(m K)
optical share of total 0.718 %
u at maximum 0.16008, frequency 9.1299 THz
wave number at maximum 5.410 1/nm
group speed at maximum 1.2123 km/s
lifetime at maximum 1.519 ps
largest optical free path 1.8386 nm
curvature per frequency squared -3.4804 nm/THz^2
kappa_m per frequency 0.18752 W/(m K THz)
C 0.14215 W/(m K nm^0.5)
K at 10.0 % below: 0.2938, law 0.3315 W/(m K nm)
K at 1.0 % below: 1.0369, law 1.0483 W/(m K nm)
K at 0.1 % below: 3.3115, law 3.3151 W/(m K nm)
relative correction at 1 % -0.010883, at 0.25 % -0.002709
heat in top 1 % of path 0.03841 W/(m K), 16.35 % of optical
heat in top 10 % of path 0.11736 W/(m K), 49.96 % of optical
mean K in top 1 % 2.0891 W/(m K nm)
acoustic background there 0.02038 W/(m K nm)
acoustic end step per branch 0.004466 W/(m K nm)
exponent, quadratic top, finite weight: -0.4997
exponent, quartic top, finite weight: -0.7500
exponent, quadratic top, weight zero as x^2: 0.4999
warping 5 %: edges 1.7466, 1.9305 nm
  top step: sum 0.3399, formula 0.3397 W/(m K nm)
  log coefficient 0.1029 W/(m K nm)
  log rise: sum 0.1424, formula 0.1426 W/(m K nm)
  mean K in 1 % window at low edge 0.6833 W/(m K nm)
omega*lifetime 87.2, q*path 9.95
path drop at half linewidth 0.260 % of maximum
largest path at 360 K, rate linear in T: 1.5326 nm
flexural band top 5.0 THz, heat 43.16 W/(m K)
  shortest flexural free path 25.73 nm
rate power 0: maximum at 9.2500 THz, 1.8179 nm
rate power 4: maximum at 9.0234 THz, 1.9137 nm
finished without a failed check
```
